# How Free-Energy Errors Shift the Calculated Melting Point of Silicon: a program that tests the result

```python
"""Result under test: a relative free-energy error delta (liquid minus solid,
per atom) shifts the melting temperature by delta * Tm / dH.
Tm: melting temperature (K); dH: enthalpy of melting (eV/atom);
dS = dH/Tm: entropy of melting; dC: liquid-minus-solid heat capacity.
The formula is compared with melting points found by root search for two
model phases whose free energies come from explicit sums over levels.
Energies are in eV per atom and temperatures in K unless labelled otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.optimize import brentq
from scipy.special import expit

KB = const.k / const.e
TM = 1687.0
DH = 0.52
DELTA = 0.010
DS = DH / TM
shift = DELTA * TM / DH


def level_sum(energies, degeneracies, T):
    """Free energy, mean energy and heat capacity from a partition sum."""
    lowest = energies.min()
    weights = degeneracies * np.exp(-(energies - lowest) / (KB * T))
    Z = weights.sum()
    prob = weights / Z
    mean = prob @ energies
    variance = prob @ (energies - mean) ** 2
    return np.array([lowest - KB * T * np.log(Z), mean,
                     variance / (KB * T**2)])


def oscillators(quantum, T):
    n = np.arange(1000)
    return 3 * level_sum((n + 0.5) * quantum, np.ones(n.size), T)


SOLID_QUANTUM = 0.050
GAP = 0.40
GAP_ERROR = 0.020
DEGENERACY = np.array([1.0, 10.0])


def solid(T):
    return oscillators(SOLID_QUANTUM, T)


def liquid_without_offset(T, quantum, gap):
    return (oscillators(quantum, T)
            + level_sum(np.array([0.0, gap]), DEGENERACY, T))


def heat_mismatch(quantum):
    difference = liquid_without_offset(TM, quantum, GAP) - solid(TM)
    return difference[1] - difference[0] - DH


# Calibrate the two free parameters of the model liquid.
liquid_quantum = brentq(heat_mismatch, 0.010, 0.050, xtol=1e-14)
offset = solid(TM)[0] - liquid_without_offset(TM, liquid_quantum, GAP)[0]


def difference(T, gap=GAP):
    """Liquid minus solid: free energy, enthalpy, heat capacity."""
    return (liquid_without_offset(T, liquid_quantum, gap) - solid(T)
            + np.array([offset, offset, 0.0]))


def melting_shift(error=lambda T: 0.0, gap=GAP):
    root = brentq(lambda T: difference(T, gap)[0] + error(T),
                  1300.0, 2100.0, xtol=1e-9)
    return root - TM


def second_order_shift(error, entropy, heat_capacity):
    first = error / entropy
    return first - heat_capacity * first**2 / (2 * TM * entropy)


# Slope of the free-energy difference, by finite difference.
step = 0.5
slope = (difference(TM + step)[0] - difference(TM - step)[0]) / (2 * step)
assert abs(slope + DS) < 1e-5 * DS

# Constant error of either sign: linear estimate and curvature.
direct_up = melting_shift(lambda T: DELTA)
direct_down = melting_shift(lambda T: -DELTA)
assert abs(direct_up - shift) < 0.3
assert abs(direct_down + shift) < 0.3
model_dC = difference(TM)[2]
curvature = -model_dC * shift**2 / (2 * TM * DS)
even_part = (direct_up + direct_down) / 2
assert abs(even_part - curvature) < 0.03 * abs(curvature)

# Surrogate with a wrong excitation energy in the liquid.
wrong_gap = GAP + GAP_ERROR
wrong = difference(TM, wrong_gap)
surrogate_error = wrong[0] - difference(TM)[0]
surrogate_entropy = (wrong[1] - wrong[0]) / TM


def mean_energy_error(gap):
    weights = DEGENERACY * np.exp(-np.array([0.0, gap]) / (KB * TM))
    return GAP_ERROR * weights[1] / weights.sum()


upper_bound = mean_energy_error(GAP)
lower_bound = mean_energy_error(wrong_gap)
assert lower_bound < surrogate_error < upper_bound
surrogate_direct = melting_shift(gap=wrong_gap)
surrogate_constant = surrogate_error / DS
surrogate_linear = surrogate_error / surrogate_entropy
surrogate_second = second_order_shift(surrogate_error, surrogate_entropy,
                                      wrong[2])
assert abs(surrogate_direct - surrogate_second) < 0.03
assert abs(surrogate_direct - surrogate_constant) > 0.3
assert (abs(surrogate_direct - surrogate_linear)
        < abs(surrogate_direct - surrogate_constant))

# Electronic free energy of a metallic liquid: four free electrons per atom.
ELECTRONS = 4.0
V_SOLID, V_LIQUID = 20.0, 18.0  # rough volumes, cubic angstrom per atom
density = ELECTRONS / (V_LIQUID * 1e-30)
fermi = (const.hbar**2 * (3 * np.pi**2 * density) ** (2 / 3)
         / (2 * const.m_e) / const.e)
dos_fermi = 1.5 * ELECTRONS / fermi
electronic = -np.pi**2 / 6 * dos_fermi * (KB * TM) ** 2

u = np.linspace(0.0, np.sqrt(fermi + 60 * KB * TM), 20001)
band_energy = u**2
measure = 2 * u * 1.5 * ELECTRONS * u / fermi**1.5


def electron_count(mu):
    return simpson(measure * expit((mu - band_energy) / (KB * TM)), x=u)


mu = brentq(lambda m: electron_count(m) - ELECTRONS,
            fermi - 1.0, fermi + 1.0, xtol=1e-13)
grand = -KB * TM * simpson(
    measure * np.logaddexp(0.0, (mu - band_energy) / (KB * TM)), x=u)
electronic_direct = mu * ELECTRONS + grand - 0.6 * ELECTRONS * fermi
assert abs(electronic_direct - electronic) < 0.005 * abs(electronic)

# Omitting this negative term from the liquid is a positive error.
omitted = -electronic
omitted_slope = 2 * omitted / TM
omitted_shift = omitted / (DS - omitted_slope)
omitted_direct = melting_shift(lambda T: omitted * (T / TM) ** 2)
omitted_second = second_order_shift(omitted, DS - omitted_slope,
                                    model_dC - omitted_slope)
assert abs(omitted_direct - omitted_second) < 0.2

# Sizes of other neglected effects for silicon.
SILICON_DC = -0.2 * KB  # rough heat-capacity difference
silicon_curvature = -SILICON_DC * shift**2 / (2 * TM * DS)
PRESSURE = 0.1  # residual pressure at which the phases are compared, GPa
pressure_error = (PRESSURE * 1e9 * (V_LIQUID - V_SOLID) * 1e-30 / const.e)
pressure_shift = pressure_error / DS


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}")


print("SILICON ESTIMATE (rough input values)")
show("melting temperature", TM, "K", 0)
show("enthalpy of melting", DH, "eV/atom")
show("enthalpy of melting, converted", DH * const.e * const.N_A / 1000,
     "kJ/mol", 1)
show("relative free-energy error", DELTA * 1000, "meV/atom", 0)
show("entropy of melting", DS * 1000, "meV/(atom K)", 4)
show("entropy of melting / Boltzmann constant", DS / KB, "(no unit)")
show("melting shift per meV/atom", 0.001 / DS, "K")
show("estimated melting shift", shift, "K", 1)
show("shift relative to Tm", 100 * shift / TM, "percent")
show("error allowed for a 10 K shift", 10 * DS * 1000, "meV/atom")
show("independent 10 meV errors, combined", np.sqrt(2) * DELTA * 1000,
     "meV/atom", 1)
show("shift from independent errors", np.sqrt(2) * shift, "K", 1)
show("shift from opposite 10 meV errors", 2 * shift, "K", 1)
print("TEST-BED PHASES")
show("solid oscillator quantum", SOLID_QUANTUM * 1000, "meV", 1)
show("liquid oscillator quantum (calibrated)", liquid_quantum * 1000,
     "meV", 2)
show("liquid energy offset (calibrated)", offset, "eV/atom", 4)
show("liquid excitation energy", GAP, "eV")
show("excited-level degeneracy", DEGENERACY[1], "(no unit)", 0)
show("heat-capacity difference / kB", model_dC / KB, "(no unit)")
show("direct shift for +10 meV", direct_up, "K", 3)
show("direct shift for -10 meV", direct_down, "K", 3)
show("curvature correction, formula", curvature, "K", 3)
show("curvature correction, direct", even_part, "K", 3)
print("SURROGATE WITH WRONG LIQUID EXCITATION ENERGY")
show("excitation-energy error", GAP_ERROR * 1000, "meV", 0)
show("mean energy error, surrogate average", lower_bound * 1000,
     "meV/atom", 3)
show("free-energy error at Tm", surrogate_error * 1000, "meV/atom", 3)
show("mean energy error, reference average", upper_bound * 1000,
     "meV/atom", 3)
show("shift, reference entropy", surrogate_constant, "K")
show("shift, surrogate entropy", surrogate_linear, "K")
show("shift, surrogate entropy and curvature", surrogate_second, "K")
show("shift, direct root search", surrogate_direct, "K")
print("NEGLECTED EFFECTS FOR SILICON")
show("rough heat-capacity difference / kB", SILICON_DC / KB, "(no unit)", 1)
show("curvature correction", silicon_curvature, "K", 3)
show("shift if enthalpy is 10 percent lower", shift / 0.9, "K", 1)
show("shift if enthalpy is 10 percent higher", shift / 1.1, "K", 1)
show("rough solid volume", V_SOLID, "cubic angstrom/atom", 0)
show("rough liquid volume", V_LIQUID, "cubic angstrom/atom", 0)
show("residual pressure", PRESSURE, "GPa", 1)
show("pressure free-energy error", pressure_error * 1000, "meV/atom")
show("pressure melting shift", pressure_shift, "K", 1)
show("free-electron Fermi energy", fermi, "eV")
show("density of states at Fermi energy", dos_fermi, "1/(eV atom)", 3)
show("electronic free energy, formula", electronic * 1000, "meV/atom")
show("electronic free energy, integration", electronic_direct * 1000,
     "meV/atom")
show("shift if electronic term is omitted", omitted_shift, "K", 1)
show("same omission, test-bed root search", omitted_direct, "K", 1)
print("all tests passed")
```

Printed output:

```
SILICON ESTIMATE (rough input values)
melting temperature: 1687 K
enthalpy of melting: 0.52 eV/atom
enthalpy of melting, converted: 50.2 kJ/mol
relative free-energy error: 10 meV/atom
entropy of melting: 0.3082 meV/(atom K)
entropy of melting / Boltzmann constant: 3.58 (no unit)
melting shift per meV/atom: 3.24 K
estimated melting shift: 32.4 K
shift relative to Tm: 1.92 percent
error allowed for a 10 K shift: 3.08 meV/atom
independent 10 meV errors, combined: 14.1 meV/atom
shift from independent errors: 45.9 K
shift from opposite 10 meV errors: 64.9 K
TEST-BED PHASES
solid oscillator quantum: 50.0 meV
liquid oscillator quantum (calibrated): 25.48 meV
liquid energy offset (calibrated): 0.3673 eV/atom
liquid excitation energy: 0.40 eV
excited-level degeneracy: 10 (no unit)
heat-capacity difference / kB: 1.82 (no unit)
direct shift for +10 meV: 32.287 K
direct shift for -10 meV: -32.605 K
curvature correction, formula: -0.159 K
curvature correction, direct: -0.159 K
SURROGATE WITH WRONG LIQUID EXCITATION ENERGY
excitation-energy error: 20 meV
mean energy error, surrogate average: 7.149 meV/atom
free-energy error at Tm: 7.469 meV/atom
mean energy error, reference average: 7.792 meV/atom
shift, reference entropy: 24.23 K
shift, surrogate entropy: 24.86 K
shift, surrogate entropy and curvature: 24.76 K
shift, direct root search: 24.76 K
NEGLECTED EFFECTS FOR SILICON
rough heat-capacity difference / kB: -0.2 (no unit)
curvature correction: 0.017 K
shift if enthalpy is 10 percent lower: 36.0 K
shift if enthalpy is 10 percent higher: 29.5 K
rough solid volume: 20 cubic angstrom/atom
rough liquid volume: 18 cubic angstrom/atom
residual pressure: 0.1 GPa
pressure free-energy error: -1.25 meV/atom
pressure melting shift: -4.0 K
free-electron Fermi energy: 13.38 eV
density of states at Fermi energy: 0.448 1/(eV atom)
electronic free energy, formula: -15.59 meV/atom
electronic free energy, integration: -15.59 meV/atom
shift if electronic term is omitted: 53.8 K
same omission, test-bed root search: 53.4 K
all tests passed
```
